# Oxygen solubility in rigid silica by Widom insertion, with rare-void errors

In a model silica network at 1200 K, 300 000 random trial insertions of an O2 molecule determine the solubility no better than a count of 230 independent events would. The relative standard error is 6.6 percent, and reaching 1 percent would take about 13 million insertions. The energy of each insertion is computed without statistical error, so the loss must come from the way the average is built up.

## A box with two regions

Place the molecule at a random position and with a random orientation in the network, and compute its interaction energy $U$ with the fixed atoms. Each trial receives the weight $w=e^{-\beta U}$, with $\beta=1/kT$. The quantity sought is the mean weight $B=\langle w\rangle$, which will turn out to be the ratio of dissolved to gaseous oxygen density.

Divide the network into two regions: a sphere of radius 1.5 Å around its richest void, and everything else. A trial belongs to the sphere if one chosen end of the molecule lies in it. The sphere fills a fraction $p=0.00487$ of the volume and supplies a share $q=0.600$ of $B=7.13\times10^{-4}$. Let $a$ be the mean weight inside and $b$ the mean weight outside. The two contributions to $B$ are $pa=qB$ and $(1-p)b=(1-q)B$, so

$$a=\frac{qB}{p}=\frac{0.600\times7.13\times10^{-4}}{0.00487}=0.088,$$

$$b=\frac{(1-q)B}{1-p}=\frac{0.400\times7.13\times10^{-4}}{0.995}=2.9\times10^{-4}.$$

One trial in 205 lands in the sphere, and it counts on average about 300 times as much as a trial outside.

A run of $n$ independent trials misses the sphere with probability $(1-p)^n$. For $n=205$ this is 0.368. Such a run samples the outside alone, so its expected result is $b$, which is the fraction

$$\frac{b}{B}=\frac{1-q}{1-p}=0.402$$

of the true value. In the simulated runs of this length the fraction of misses was 0.368, and their mean was $0.372\pm0.048$ of the true $B$. More than a third of these short runs therefore give an answer that is low by a factor of about 2.5 on average, and nothing in their data reveals the void they missed.

Now estimate the statistical error by hand. If every trial had the mean weight of its region, the mean square weight would be

$$pa^2+(1-p)b^2=3.75\times10^{-5}+0.01\times10^{-5}=3.76\times10^{-5}.$$

The true value is $\langle w^2\rangle=6.64\times10^{-4}$, about 18 times larger. The reason is that weights also vary within a region. If region $j$ has probability $p_j$, mean weight $a_j$ and internal variance $s_j^2$, then

$$\langle w^2\rangle=\sum_j p_j\,(a_j^2+s_j^2)\ \ge\ \sum_j p_ja_j^2 .$$

Landing in a good void is not enough: the molecule must also fit there in position and direction. A count of visited voids consequently gives too favourable a picture of the error. The full second moment is needed, and it can be found without dividing space into regions.

## Why the mean weight is the solubility

Treat the molecule as a rigid classical rotor in a rigid network, with ideal gas outside. Let $\Lambda$ be its thermal wavelength and $z$ its internal factor, which contains vibration, electronic states, rotational momenta and the symmetry number. One molecule in a network of volume $V$ has the partition function

$$Z_1=\frac{z}{\Lambda^3}\int d^3r\int\frac{d\Omega}{4\pi}\,e^{-\beta U}=\frac{zV}{\Lambda^3}B .$$

In the dilute limit the dissolved molecules are independent, so $N$ of them have $Z_N=Z_1^N/N!$. With Stirling's formula, $\ln Z_N=N\ln Z_1-N\ln N+N$, and the chemical potential is

$$\mu=-kT\frac{\partial\ln Z_N}{\partial N}=kT\ln\frac{N}{Z_1}=kT\ln\frac{c\Lambda^3}{zB},\qquad c=\frac NV .$$

The gas has $U=0$, hence $B=1$ and $\mu=kT\ln(c_g\Lambda^3/z)$. Setting the two equal cancels $\Lambda$ and $z$:

$$c=B\,c_g=\frac{BP}{kT},\qquad \mu_{\rm ex}=-kT\ln B .$$

Here $c$ refers to the total volume of the solid, atoms included. The factor $z$ cancels because the model leaves the internal state of O2 unchanged by the host. Network relaxation around the molecule, chemical reaction and quantum motion are left out.

The formula counts every void, including any that a molecule could not reach by diffusion in the available time. It describes equilibrium, and a transport calculation must check the connections between voids separately.

## The model and an independent reference

The example uses eight periodic networks of 64 SiO2 units at 2.20 g/cm³, with a cell edge of 14.264 Å. Each starts from a diamond net of silicon atoms with eight bond switches, each of which rewires two of the 128 links. The large voids come from these switches: the unswitched net, relaxed in the same way, dissolves far less oxygen, so the number of switches is a model parameter on which $B$ depends strongly. An oxygen atom is placed on every bond, and the structure is relaxed with springs and short-range repulsion. All networks are fully coordinated, but they are not annealed glasses: in network 1 the mean Si–O length is 1.66 Å, longer than the 1.61 Å at which its springs are at rest.

The O2 molecule has two sites a distance $d=1.2$ Å apart. Each site interacts with network oxygens through a Lennard-Jones potential with $\sigma=2.9$ Å and $\epsilon/k=60$ K, cut at 7.0 Å and shifted to zero there. These are round model values, not fitted to measured solubilities.

Let $\phi(\mathbf s)$ be the energy of one site at $\mathbf s$, and let $\mathbf n$ be the molecular axis. If $\mathbf s$ is the position of one end, then

$$U=\phi(\mathbf s)+\phi(\mathbf s+d\mathbf n).$$

The centre is $\mathbf r=\mathbf s+d\mathbf n/2$. At fixed $\mathbf n$ this is a pure shift with unit Jacobian, and in a periodic cell a shift leaves the integral unchanged. The end may thus be drawn uniformly instead of the centre.

Define $f=e^{-\beta\phi}$ and expand it as $f(\mathbf s)=\sum_{\mathbf k}f_{\mathbf k}e^{i\mathbf k\cdot\mathbf s}$. Then

$$B=\int\frac{d\Omega}{4\pi}\,\frac1V\int d^3s\;f(\mathbf s)f(\mathbf s+d\mathbf n)
=\int\frac{d\Omega}{4\pi}\sum_{\mathbf k,\mathbf k'}f_{\mathbf k}f_{\mathbf k'}e^{i\mathbf k'\cdot d\mathbf n}\,\delta_{\mathbf k',-\mathbf k}.$$

The Kronecker delta comes from the integral over $\mathbf s$. Because $f$ is real, $f_{-\mathbf k}=f_{\mathbf k}^*$. The average over directions is $\tfrac12\int_{-1}^{1}e^{-ikdu}du=\sin(kd)/(kd)$. Therefore

$$B=\sum_{\mathbf k}|f_{\mathbf k}|^2\,\frac{\sin kd}{kd},$$

where the last factor is 1 at $k=0$. This sum contains no random numbers. On the grid used it gives $B=7.127\times10^{-4}$ for network 1, and a finer grid changes $B$ and $\langle w^2\rangle$ by at most 0.02 percent. The 300 000 direct insertions give $6.70\times10^{-4}$, lower by 0.9 of their standard error of $0.47\times10^{-4}$. The reference is cheap here because the molecule has only two sites; the insertion method also serves for shapes without such a formula.

## The error is a solubility at half the temperature

For independent trials the estimate $\hat B=n^{-1}\sum_iw_i$ has variance $(\langle w^2\rangle-B^2)/n$. In a rigid network with a temperature-independent potential,

$$w^2=e^{-2\beta U},\qquad\text{so}\qquad \langle w^2\rangle=B(2\beta).$$

The second moment is the mean weight of the same network at half the temperature. Dividing the variance by $B^2$ gives the squared relative error

$$v=\frac1n\left(\frac1\chi-1\right),\qquad \chi=\frac{B(\beta)^2}{B(2\beta)} .$$

The number $\chi$ acts as the useful fraction of the trials. For network 1,

$$\chi=\frac{(7.127\times10^{-4})^2}{6.637\times10^{-4}}=7.65\times10^{-4},$$

and $300\,000\,\chi=230$, the number in the opening. A relative error of 0.01 needs $n=(1/\chi-1)/0.01^2=1.31\times10^7$.

Two limits show what $\chi$ measures. For hard bodies $w$ is 0 or 1, so $w^2=w$ and $\chi=B$: the useful trials are simply those that fit. In network 1 at 1200 K, $\chi$ is also close to $B$, but this does not make the voids hard. At 800 K, $\chi=3.6\times10^{-4}$ while $B=6.2\times10^{-4}$.

The second limit is a very large solid in which a trial finds a void with probability $p_0$, and the void energies $E$ are Gaussian with mean $E_0$ and standard deviation $s$. Completing the square in the Gaussian integral gives

$$B(\beta)=p_0\,e^{-\beta E_0+\beta^2s^2/2},\qquad B(2\beta)=p_0\,e^{-2\beta E_0+2\beta^2s^2},$$

$$\chi=p_0\,e^{-\beta^2s^2}.$$

The same square shows that the mean is carried by voids near $E_0-\beta s^2$, whereas the second moment is carried by voids near $E_0-2\beta s^2$, twice as far into the tail. A run long enough to find the first group may contain none of the second. It then underestimates its own error. This Gaussian law is an illustration and was not fitted to the networks.

## What the temperature dependence says

Differentiating the average under the integral sign gives

$$\frac{d\ln B}{d\beta}=-\frac{\langle Ue^{-\beta U}\rangle}{\langle e^{-\beta U}\rangle}=-\langle U\rangle_\beta ,$$

where $\langle\cdot\rangle_\beta$ is the average weighted by $e^{-\beta U}$. For network 1 the slope of the reference gives $\langle U\rangle_\beta=0.063$ eV, and the weighted direct insertions give $0.060\pm0.008$ eV. The energy is positive at 1200 K, so $B$ rises on heating there. At low enough temperature insertions with $U<0$ dominate the weighted average, and $B$ then falls on heating.

The concentration at fixed pressure behaves differently, because $c\propto B/T$. Using $d\beta/dT=-1/(kT^2)$,

$$\frac{d\ln c}{d\ln T}=\frac{\langle U\rangle_\beta}{kT}-1=\frac{0.063}{0.103}-1\approx-0.4 .$$

Near 1200 K the dissolved concentration in network 1 thus falls on heating at constant pressure, although the ratio $B$ increases.

The excess chemical potential is $\mu_{\rm ex}=0.749$ eV, of which the energy supplies 0.063 eV. The remaining 0.686 eV is entropic: the molecule is confined to a small part of the positions and orientations. Dividing by $kT=0.1034$ eV gives 6.63, which corresponds to an effective fraction $e^{-6.63}\approx1.3\times10^{-3}$ of that space. Oxygen is scarce in this model mainly because places for it are scarce, not because those places are high in energy.

The cost of sampling also depends on temperature. A second differentiation gives $d\langle U\rangle_\beta/d\beta=-(\langle U^2\rangle_\beta-\langle U\rangle_\beta^2)\le0$. From $\ln\chi=2\ln B(\beta)-\ln B(2\beta)$ it follows that

$$\frac{d\ln\chi}{d\beta}=-2\langle U\rangle_\beta+2\langle U\rangle_{2\beta}\le0 .$$

Cooling can never raise the useful fraction in this rigid model. Between 1400 K and 800 K it drops from $1.00\times10^{-3}$ to $0.36\times10^{-3}$, and the insertions needed for 1 percent rise from about 10 to 28 million.

## Why reported error bars fail

In practice the variance is estimated from the same weights as the mean. A run that misses the large weights has both a low mean and a small estimated error. Runs of 2614 insertions, about $2/\chi$, show the effect. The correlation between their mean and their reported standard error is 0.95. Of these 114 runs, 62 percent lie below the true $B$, and the nominal 95 percent interval contains the true value in 68 percent of them. With so few runs, this coverage has a standard error of about 4 percentage points, but it is clearly below 95 percent.

For runs ten times longer the coverage is 0.91, but the data hold just 11 such runs, so this value suggests an improvement but does not measure the coverage reliably. A sensible demand is that $n\hat\chi$, with $\hat\chi=(\sum w_i)^2/(n\sum w_i^2)$, be large. This is necessary but not sufficient, since $\hat\chi$ can itself be too optimistic when the largest weights have been missed.

The logarithm brings a further bias. Write $\hat B=B(1+x)$, with $\langle x\rangle=0$ and $\langle x^2\rangle=v$. For small $x$,

$$\langle\ln\hat B\rangle=\ln B+\langle x\rangle-\tfrac12\langle x^2\rangle+\dots\approx\ln B-\frac v2 .$$

Since $\mu_{\rm ex}=-kT\ln B$, its estimate is too high by about $kTv/2$. Resampling the stored weights in runs of 32 669 gave a bias of $-0.0227$ in $\ln B$, against $-v/2=-0.0220$. In energy this is 0.002 eV. The expansion fails when $v$ is not small, and short runs should be combined by averaging $\hat B$, not $\ln\hat B$.

## Sending the trials to the voids

The remedy within one network is to draw the first end from a density $g(\mathbf s)$ that favours good voids, keep the axis uniform, and correct the weight:

$$\tilde w=\frac{w}{V g(\mathbf s)},\qquad
\langle\tilde w\rangle_g=\int d^3s\,g(\mathbf s)\int\frac{d\Omega}{4\pi}\frac{w}{Vg(\mathbf s)}=B .$$

The density cancels, so an inaccurate map costs efficiency but causes no bias, provided $g>0$ wherever $w>0$. A suitable map is

$$h(\mathbf s)=f(\mathbf s)\int\frac{d\Omega}{4\pi}f(\mathbf s+d\mathbf n),$$

the mean weight for an end at $\mathbf s$. It is computed on a grid, with the shell average obtained by multiplying $f_{\mathbf k}$ by $\sin(kd)/(kd)$. In network 1, half of $B$ comes from 0.13 percent of the volume and 90 percent from 0.60 percent, so a uniform search spends nearly all its trials elsewhere.

A coarse map may assign almost nothing to a narrow void. To guard against this, take a fraction $\alpha$ of the density as uniform:

$$g=(1-\alpha)\frac{h}{\int h\,d^3s}+\frac{\alpha}{V}\ \ge\ \frac{\alpha}{V}.$$

The second moment then obeys

$$\langle\tilde w^2\rangle_g=\frac1{V^2}\int d^3s\int\frac{d\Omega}{4\pi}\frac{w^2}{g}\le\frac{B(2\beta)}{\alpha},$$

so even a useless map raises it by no more than a factor $1/\alpha$. With $\alpha=0.1$, 50 000 insertions give $B=(7.25\pm0.09)\times10^{-4}$, which is 1.3 standard errors above the reference. The variance per insertion, estimated from this run with this grid map, is about 150 times smaller than for uniform trials. This gain excludes the cost of making the map, which is paid once per network and serves all trials in it.

## From one network to a disordered solid

A perfect value of $B$ for one small cell is still a value for one arrangement of voids. A large solid made of many such cells of equal volume holds the sum of their dissolved molecules, so its solubility is the mean of $B_m$ over networks $m$. Averaging $\mu_{\rm ex}$ would instead give the geometric mean of $B_m$, which is lower whenever the cells differ.

Choose $M$ independent networks and make $n$ uniform insertions in each. For one network, $\hat B_m-\bar B=(B_m-\bar B)+(\hat B_m-B_m)$, where $\bar B$ is the true average. At fixed $m$ the second term has zero mean, so the cross term vanishes in the average of the square. Hence

$$\operatorname{Var}(\hat B)=\frac1M\left[S_b^2+\frac{S_w^2}{n}\right],\qquad S_w^2=\big\langle B_m(2\beta)-B_m^2\big\rangle_m ,$$

where $S_b^2$ is the variance of $B_m$ between networks. The factor $1/M$ follows from independence. More insertions reduce the second term alone, and the two terms are equal at $n^*=S_w^2/S_b^2$.

The eight networks have $B$ between $7.1\times10^{-4}$ and $14.8\times10^{-4}$, with mean $11.5\times10^{-4}$ and standard deviation $2.7\times10^{-4}$. Network 1 happens to be the poorest. The richest supplies 16 percent of the sum, against 12.5 percent for equal shares, so no single cell dominates the average, although within network 1 a single void region supplies more than half of $B$. Eight samples cannot exclude a rarer, much richer cell.

For single-network runs of 300 insertions the observed variance was $3.75\times10^{-6}$, and the formula gives $3.59\times10^{-6}$. Just $0.07\times10^{-6}$ of this comes from differences between networks, so the comparison supports the insertion term and says little about the other. The crossover is estimated at $n^*\approx14\,000$ uniform insertions per network. This is only an order of magnitude, because eight networks determine $S_b^2$ poorly. Importance insertion lowers $S_w^2$ and moves the crossover to smaller $n$.

If preparing a network costs $C_b$ and one insertion costs $C_w$, the variance multiplied by the total cost is

$$\left(S_b^2+\frac{S_w^2}{n}\right)(C_b+nC_w)=S_b^2C_b+S_w^2C_w+nS_b^2C_w+\frac{S_w^2C_b}{n}.$$

Setting its derivative with respect to $n$ to zero gives $S_b^2C_w=S_w^2C_b/n^2$, or

$$n_{\rm opt}=\sqrt{n^*\,\frac{C_b}{C_w}} .$$

Expensive networks justify more insertions in each, but the growth is only as the square root.

## The procedure and its result

1. Generate independent networks and check their coordination and density.
2. Map $\phi$ and $h$ on a grid, and refine the grid until $B(\beta)$ and $B(2\beta)$ are stable.
3. Draw ends from the mixed density $g$ and axes uniformly; average $\tilde w$.
4. Report the effective number of trials, and repeat with another seed or a larger $\alpha$ to look for missed voids.
5. Average $B$ over networks and take the error from the scatter between them.

At 1200 K and 1 atm the ideal gas has $6.12\times10^{18}$ molecules per cm³. The network average, with its standard error $2.7\times10^{-4}/\sqrt8=1.0\times10^{-4}$, gives

$$c=1.155\times10^{-3}\times6.12\times10^{18}\ \mathrm{cm^{-3}}=(7.1\pm0.6)\times10^{15}\ \mathrm{cm^{-3}},$$

or $7.1\times10^{21}$ m$^{-3}$. The dilute assumption holds comfortably: in network 1 the mean number of molecules in the whole cell is $c_gVB\approx1.3\times10^{-5}$. The quoted error covers the scatter of this network family. It does not cover the choice of potential, the number of bond switches, the missing relaxation of the host, or the difference between these networks and a real glass, so the number is a property of this model and not a prediction for silica. The numerical output follows below.

## Table of computed values

```
cell edge: 14.264 angstrom; SiO2 units: 64; density: 2.20 g/cm^3
O2 bond: 1.2 A; sigma: 2.9 A; eps/k: 60.0 K; cutoff: 7.0 A
temperature: 1200 K; networks kept/tried: 8/8
network 1 Si-O length: mean 1.661, sd 0.045 angstrom
network 1 Si-O-Si angle: mean 159.1, sd 14.1 degree
network 1 B, Fourier reference: 7.1266e-04
network 1 B(2 beta), Fourier reference: 6.6370e-04
largest relative change on finer grid: 2.0e-04
direct insertions: 300000; B: 6.7042e-04; exact std error: 4.7e-05
direct mean of w^2: 6.4774e-04
excess chemical potential: 0.7493 eV
weighted insertion energy, direct: 0.0595 +- 0.0079 eV
weighted insertion energy, from slope of ln B: 0.0629 eV
useful fraction chi: 7.652e-04; effective insertions: 230
insertions for 1 percent error: 1.306e+07
volume fraction carrying 50 / 90 percent of B: 1.276e-03 / 6.047e-03
richest sphere, radius 1.5 A: volume fraction p 4.871e-03, share q 0.600
runs of 205: missing the sphere, seen 0.368, law 0.368
mean B of missing runs / true B: seen 0.372 +- 0.048, law 0.402
runs of 2614: coverage of 95 percent interval 0.684
runs of 2614: fraction below true B 0.623
runs of 2614: correlation of mean and reported error 0.953
runs of 26135: coverage of 95 percent interval 0.909
runs of 32669: bias of ln B, seen -0.02269, -v/2 -0.02204
importance insertions: 50000; uniform part: 0.1
importance B: 7.2536e-04 +- 9.4e-06; variance gain: 149.0
network 1: B 7.1266e-04, chi 7.652e-04
network 2: B 8.4829e-04, chi 1.025e-03
network 3: B 1.0834e-03, chi 1.356e-03
network 4: B 1.4822e-03, chi 1.473e-03
network 5: B 1.2701e-03, chi 1.217e-03
network 6: B 1.3639e-03, chi 1.594e-03
network 7: B 1.0702e-03, chi 9.668e-04
network 8: B 1.4066e-03, chi 1.854e-03
network average B: 1.1547e-03; sd between networks: 2.75e-04
standard error of network average: 9.72e-05
largest network's share of the summed B: 0.160
single-network runs of 300: variance seen 3.752e-06, law 3.590e-06
  of which between networks: 6.616e-08
crossover insertions per network n*: 13981
gas density at 1 atm: 6.116e+18 cm^-3
dissolved O2, network average: 7.062e+15 cm^-3
  standard error from networks: 5.9e+14 cm^-3
network 1 at 800 K: B 6.187e-04, chi 3.605e-04, n for 1 percent 2.77e+07
network 1 at 1000 K: B 6.503e-04, chi 5.497e-04, n for 1 percent 1.82e+07
network 1 at 1200 K: B 7.127e-04, chi 7.652e-04, n for 1 percent 1.31e+07
network 1 at 1400 K: B 7.921e-04, chi 1.003e-03, n for 1 percent 9.96e+06
```
